# Field, Potential and Width of a Uniformly Doped Schottky Depletion Layer

A metal fills the half-space $x<0$ and an n-type semiconductor fills $x>0$. The semiconductor has permittivity $\varepsilon$ and a uniform density $N_D$ of donors, all of them ionized. The contact is wide enough for every quantity to depend on $x$ alone. The elementary charge is $q>0$.

The electrostatic potential $\psi(x)$ is measured from the neutral interior of the semiconductor, so $\psi\to0$ far from the contact. At equilibrium the semiconductor surface lies below the interior by the built-in potential $V_{bi}>0$. A bias $V$ is applied to the metal relative to the semiconductor and is positive in the forward direction. It raises the potential of the metal side by $V$, so that

$$\psi(0)=-U,\qquad U=V_{bi}-V .$$

We consider $U>0$. The whole drop $U$ is taken to lie in the semiconductor near the contact: there is no insulating layer at the interface, and the resistive drop in the neutral interior is negligible. Holes and the image-force lowering of the barrier are left out.

## (a) The charge and the boundary conditions

**Question.** What does the depletion approximation say about the charge density, and which conditions must the potential satisfy?

**Solution.** An electron has potential energy $-q\psi$. Since $\psi$ is negative near the contact, this energy is higher there than in the interior, and electrons are scarce. The donors cannot move, and their positive charge is left uncompensated. Farther in, electrons neutralize the donors.

The depletion approximation replaces the gradual change between these regions by a sharp edge at $x=W$:

$$\rho(x)=\begin{cases} qN_D, & 0<x<W,\\ 0, & x>W.\end{cases}$$

Poisson's equation, $\psi''=-\rho/\varepsilon$, then reads

$$\psi''(x)=-\frac{qN_D}{\varepsilon}\qquad (0<x<W).$$

Beyond $W$ the interior is neutral and free of field, so $\psi=0$ and $\psi'=0$ there. The charge density jumps at $W$ but stays finite. Integrating Poisson's equation over a vanishingly thin slice around $W$ gives a vanishing change of $\psi'$, so the field is continuous. A finite field in turn makes the potential continuous. The conditions are therefore

$$\psi'(W)=0,\qquad \psi(W)=0,\qquad \psi(0)=-U .$$

A second-order equation has two integration constants. The third condition is needed because the position $W$ of the edge is also unknown.

## (b) The electric field

**Question.** Find the field in the layer in terms of $W$. Where is it strongest, and which way does it point?

**Solution.** Integrate Poisson's equation from a point $x$ in the layer to the edge:

$$\psi'(W)-\psi'(x)=-\frac{qN_D}{\varepsilon}(W-x).$$

The first term on the left is zero, hence

$$\psi'(x)=\frac{qN_D}{\varepsilon}(W-x).$$

With $E=-d\psi/dx$,

$$E(x)=-\frac{qN_D}{\varepsilon}(W-x)\qquad(0\le x\le W).$$

The minus sign means that the field points toward the metal. Field lines start on the positive donors and end on negative charge at the metal surface. Moving from $W$ toward the contact, one passes more and more donors, and each adds to the field. The magnitude therefore grows linearly and is largest at $x=0$:

$$|E|_{\max}=\frac{qN_DW}{\varepsilon}.$$

Gauss's law gives the same value. The exposed charge per unit area is $qN_DW$; no flux leaves through the field-free side at $W$, so all of it crosses the plane $x=0$, and $\varepsilon|E|_{\max}=qN_DW$.

## (c) The potential

**Question.** Find $\psi(x)$ in terms of $W$, and describe the shape of the conduction-band edge.

**Solution.** Integrate $\psi'$ from $x$ to $W$, with $t$ as the integration variable:

$$\psi(W)-\psi(x)=\frac{qN_D}{\varepsilon}\int_x^W (W-t)\,dt .$$

The integral is

$$\int_x^W (W-t)\,dt=\left[-\frac{(W-t)^2}{2}\right]_x^W=\frac{(W-x)^2}{2}.$$

Since $\psi(W)=0$,

$$\psi(x)=-\frac{qN_D}{2\varepsilon}(W-x)^2\qquad(0\le x\le W),$$

and $\psi=0$ for $x>W$. Differentiating twice returns $-qN_D/\varepsilon$, as required.

The conduction-band edge follows the electron energy $-q\psi$, which is an upward-opening parabola with its minimum at $W$. It joins the flat band of the interior without a kink, because the field vanishes there. Its curvature does jump at $W$, which reflects the assumed jump in charge density.

## (d) The width and the maximum field

**Question.** Express $W$ and $|E|_{\max}$ through the potential drop $U$. How do they change with bias and doping?

**Solution.** The condition at the metal has not yet been used. Setting $x=0$ in the potential gives

$$-U=-\frac{qN_D}{2\varepsilon}W^2 .$$

Multiplying by $-2\varepsilon/(qN_D)$ and taking the positive root, because $W$ is a length, we obtain

$$W=\sqrt{\frac{2\varepsilon U}{qN_D}}=\sqrt{\frac{2\varepsilon (V_{bi}-V)}{qN_D}} .$$

Substitution into the maximum field gives

$$|E|_{\max}=\frac{qN_D}{\varepsilon}\sqrt{\frac{2\varepsilon U}{qN_D}}=\sqrt{\frac{2qN_DU}{\varepsilon}} .$$

There is also a form without the doping. From $U=qN_DW^2/(2\varepsilon)$ we have $qN_DW/\varepsilon=2U/W$, so

$$|E|_{\max}=\frac{2U}{W}.$$

This is the area rule for a triangle: the graph of $|E|$ has base $W$ and height $|E|_{\max}$, and its area is the potential drop. The maximum field is twice the mean field $U/W$.

Both $W$ and $|E|_{\max}$ grow as $\sqrt U$. A larger drop requires more exposed charge, which at fixed doping means a wider layer. Reverse bias ($V<0$) widens the layer and forward bias narrows it. At fixed $U$, heavier doping gives $W\propto N_D^{-1/2}$ and $|E|_{\max}\propto N_D^{1/2}$: the same drop is squeezed into a thinner layer.

For a p-type semiconductor whose bands bend the other way, the fixed charge is $-qN_A$ and $\psi(0)=+U$. Every sign in the field and the potential reverses, while $W$ and $|E|_{\max}$ keep their form with $N_A$ in place of $N_D$.

These formulas were tested against a finite-difference solution of Poisson's equation in which the edge was located by requiring zero field there. Over six combinations of voltage, doping and permittivity, the largest relative difference in width was $4\times10^{-11}$.

## (e) Numbers

**Question.** Take the round model values $N_D=10^{16}\ \mathrm{cm^{-3}}$, relative permittivity 12, $V_{bi}=0.70$ V and $T=300$ K. Find the width and the maximum field for $V=0$, $+0.3$ V and $-2.1$ V.

**Solution.** It is convenient to introduce the thermal voltage and the Debye length,

$$V_T=\frac{k_BT}{q}=25.85\ \mathrm{mV},\qquad L_D=\sqrt{\frac{\varepsilon V_T}{qN_D}}=41.4\ \mathrm{nm}.$$

Since $\varepsilon/(qN_D)=L_D^2/V_T$, the width can be written as

$$W=L_D\sqrt{\frac{2U}{V_T}} .$$

The temperature cancels between $L_D$ and $V_T$; at given $U$, the depletion width does not depend on it. At zero bias $U=0.70$ V, and

$$W=41.4\ \mathrm{nm}\times\sqrt{\frac{1.40}{0.02585}}=41.4\ \mathrm{nm}\times7.36=305\ \mathrm{nm},$$

$$|E|_{\max}=\frac{2\times0.70\ \mathrm V}{3.047\times10^{-5}\ \mathrm{cm}}=45.9\ \mathrm{kV/cm}.$$

The same steps for the other biases give:

| $V$ (V) | $U$ (V) | $W$ (nm) | $\lvert E\rvert_{\max}$ (kV/cm) |
|---|---|---|---|
| $+0.3$ | 0.40 | 230 | 34.7 |
| $0$ | 0.70 | 305 | 45.9 |
| $-2.1$ | 2.80 | 609 | 91.9 |

The reverse bias makes $U$ four times its zero-bias value, and both the width and the field double, as the square root demands.

At zero bias, halfway through the layer, the field has fallen to half its maximum, 23.0 kV/cm. The potential there is $-0.175$ V, one quarter of its surface value, because it depends on the square of the distance from the edge. Three quarters of the drop therefore occurs in the half of the layer next to the metal.

## (f) The surface field with mobile electrons

**Question.** Keep the electrons, with density $n=N_De^{\psi/V_T}$. Find the surface field without assuming a sharp edge. By what fraction is the depletion result wrong when $U\gg V_T$, and what happens when $U\ll V_T$?

**Solution.** The stated density holds for a nondegenerate semiconductor with a flat electron quasi-Fermi level. At equilibrium the level is flat; under bias its flatness is a modelling assumption. The charge density is now $q(N_D-n)$, so

$$\psi''=-\frac{qN_D}{\varepsilon}\left(1-e^{\psi/V_T}\right).$$

Multiply by $\psi'$. Both sides become total derivatives:

$$\frac{d}{dx}\left(\frac{\psi'^2}{2}\right)=-\frac{qN_D}{\varepsilon}\frac{d}{dx}\left(\psi-V_Te^{\psi/V_T}\right).$$

Integrate from $x$ to the deep interior, where $\psi=0$ and $\psi'=0$:

$$-\frac{\psi'^2}{2}=-\frac{qN_D}{\varepsilon}\left[-V_T-\psi+V_Te^{\psi/V_T}\right].$$

Multiplying by $-2$ gives

$$\psi'^2=\frac{2qN_D}{\varepsilon}\left[-\psi-V_T\left(1-e^{\psi/V_T}\right)\right].$$

At the surface $\psi=-U$, and therefore

$$E(0)^2=\frac{2qN_D}{\varepsilon}\left[U-V_T\left(1-e^{-U/V_T}\right)\right].$$

For $U\gg V_T$ the exponential is negligible, and the mobile electrons replace $U$ by $U-V_T$. The ratio of the depletion field to this field is

$$\frac{|E|_{\max}}{|E(0)|}\simeq\left(1-\frac{V_T}{U}\right)^{-1/2}\simeq1+\frac{V_T}{2U}.$$

To leading order, the depletion formula is too large by the fraction $V_T/(2U)$ of the field with electrons kept. At zero bias this estimate is $0.02585/1.40=1.85\,\%$. The numerical solution of the nonlinear equation gives a surface field of 45.1 kV/cm and an excess of 1.90 %. The excess is 3.40 % at $+0.3$ V and 0.46 % at $-2.1$ V.

The sign of the error has a simple origin. Multiply Poisson's equation by $x$ and integrate by parts:

$$\int_0^\infty x\rho\,dx=-\varepsilon\int_0^\infty x\psi''\,dx=-\varepsilon\big[x\psi'\big]_0^\infty+\varepsilon\int_0^\infty\psi'\,dx=\varepsilon U .$$

The bracket vanishes because the field dies out in the interior faster than $1/x$, as part (g) shows. Thus $U$ fixes the first moment of the charge. The density $\rho$ lies between 0 and $qN_D$. A given total charge has its smallest first moment when it is packed at full density against the interface, which is the depletion profile. Conversely, for a given first moment, that profile holds the largest total charge. Electrons that penetrate the layer spread the net charge outward, so less of it is needed to produce the same $U$. By Gauss's law the surface field is then smaller.

For $U\ll V_T$ the expansion $1-e^{-U/V_T}\simeq U/V_T-U^2/(2V_T^2)$ turns the bracket in $E(0)^2$ into $U^2/(2V_T)$. Then

$$|E(0)|\simeq U\sqrt{\frac{qN_D}{\varepsilon V_T}}=\frac{U}{L_D}.$$

The field is now proportional to $U$ instead of $\sqrt U$. Electrons remain throughout the region and merely screen the disturbance, so no depleted layer exists. The depletion formulas therefore fail when forward bias brings $V$ to within a few $V_T$ of $V_{bi}$.

## (g) How sharp is the edge?

**Question.** Over what distance does the electron density recover, and does this distance depend on bias? Where is the parabola reliable?

**Solution.** Put $u=\psi/V_T$ and $s=x/L_D$ in the equation for $\psi'^2$. The potential rises toward the interior, so the positive root applies:

$$\frac{du}{ds}=\sqrt{2\left(e^u-1-u\right)} .$$

This equation does not contain $U$. The distance between two given densities $n_1<n_2<N_D$ is

$$\Delta x=L_D\int_{\ln(n_1/N_D)}^{\ln(n_2/N_D)}\frac{du}{\sqrt{2(e^u-1-u)}} ,$$

which is the same at every bias for which both densities occur in the semiconductor. Bias moves the edge without changing its shape. Close to the interior $|u|$ is small, $e^u-1-u\simeq u^2/2$, and $du/ds\simeq-u$ because $u<0$. The remaining potential therefore decays as $e^{-x/L_D}$.

In the numerical solutions the density rises from 10 % to 90 % of $N_D$ over $3.45\,L_D=143$ nm, and the test confirmed that this distance is common to the three biases. It is not small compared with the zero-bias width of 305 nm. It is about a quarter of the width at $-2.1$ V, and more than half of it at $+0.3$ V. The zero-bias profile shows what this means:

| $x/W$ | $\psi$, parabola (V) | $\psi$, with electrons (V) | $n/N_D$ |
|---|---|---|---|
| 0 | $-0.700$ | $-0.700$ | $1.7\times10^{-12}$ |
| 0.25 | $-0.394$ | $-0.400$ | $1.9\times10^{-7}$ |
| 0.50 | $-0.175$ | $-0.188$ | $6.9\times10^{-4}$ |
| 0.75 | $-0.044$ | $-0.063$ | 0.088 |
| 1.00 | 0 | $-0.014$ | 0.59 |

In the half of the layer next to the metal, the electron density is below one thousandth of $N_D$. At the nominal edge, however, the electron density is already 59 % of its interior value. The point $W$ marks the middle of a gradual transition, not a place where electrons abruptly appear.

The difference between the two potentials begins at the surface. There the slopes differ by $45.95-45.09=0.86$ kV/cm, or 0.086 mV/nm. Over the 152 nm to the middle of the layer this accumulates to 13 mV, which is the difference in the table. Farther out the electrons bend the second curve back toward zero. The largest difference is 20 mV at zero bias and stays below $V_T$ at all three biases. Relative to $U$ it is about 5 % at $+0.3$ V, 3 % at zero bias and 0.8 % at $-2.1$ V.

The parabola is thus a good description of the potential on the scale of $U$, but a poor one near the edge, where $|\psi|$ itself is comparable with $V_T$. A quantity that depends on the electron density near $W$ needs the nonlinear equation.

Other limits lie outside both calculations. If the doping varies with depth, $\rho$ is not constant and the field is not linear. If the bands bend so strongly that holes at the surface become comparable in number with the donors, their charge must be added.

## Values computed for the example and the checks

```
INPUTS
donor density N_D = 1.0e+16 cm^-3
relative permittivity = 12.0
permittivity = 1.0625e-10 F/m
built-in potential V_bi = 0.70 V
temperature = 300 K
thermal voltage V_T = 25.85 mV
Debye length L_D = 41.4 nm
NUMERICAL EDGE SEARCH AGAINST CLOSED FORMS
cases tested = 6
largest relative difference, width = 4e-11
largest relative difference, field = 6e-14
largest potential difference / U = 1e-14
BIAS V = +0.3 V
  total drop U = 0.40 V
  depletion width W = 230.3 nm
  W / L_D = 5.56
  maximum field, depletion = 34.73 kV/cm
  surface field, with electrons = 33.59 kV/cm
  depletion field too large by = 3.40 %
  estimate V_T/(2U) = 3.23 %
  largest potential error = 18.7 mV
BIAS V = +0.0 V
  total drop U = 0.70 V
  depletion width W = 304.7 nm
  W / L_D = 7.36
  maximum field, depletion = 45.95 kV/cm
  surface field, with electrons = 45.09 kV/cm
  depletion field too large by = 1.90 %
  estimate V_T/(2U) = 1.85 %
  largest potential error = 20.1 mV
BIAS V = -2.1 V
  total drop U = 2.80 V
  depletion width W = 609.4 nm
  W / L_D = 14.72
  maximum field, depletion = 91.89 kV/cm
  surface field, with electrons = 91.47 kV/cm
  depletion field too large by = 0.46 %
  estimate V_T/(2U) = 0.46 %
  largest potential error = 22.5 mV
EDGE: n/N_D RISES FROM 0.1 TO 0.9 OVER
  3.45 L_D = 143 nm (all biases)
exposed charge at V = 0: 48.82 nC/cm^2
PROFILE AT V = 0 (psi_full and n/N_D: electrons kept)
x/W   x (nm)  psi (V)  psi_full (V)  E (kV/cm)  n/N_D
0.00     0.0  -0.7000      -0.7000     -45.95  1.7e-12
0.25    76.2  -0.3938      -0.4003     -34.46  1.9e-07
0.50   152.4  -0.1750      -0.1880     -22.97  6.9e-04
0.75   228.5  -0.0438      -0.0629     -11.49  8.8e-02
1.00   304.7  -0.0000      -0.0137      -0.00  5.9e-01
```
